# How does the indium fraction of InGaAs respond when one growth setting is changed?

## Question

I grow $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{As}$ on InP from trimethylindium (TMIn) and trimethylgallium (TMGa) in H₂. The temperature is 900 K, the total pressure is 10 kPa, the TMGa partial pressure is 1 Pa, and the TMIn flow is set to give $x_0$ = 0.53. Suppose that both group III precursors are fully consumed at the surface. Which way does $x$ move, and how far, if I do one of the following?

1. Raise the TMIn flow, or the TMGa flow, by 10 %.
2. Let the TMIn source warm by 1 K from 290 K.
3. Double the carrier flow, halve the reactor pressure, or raise the growth temperature by 50 K.
4. Replace H₂ by N₂.
5. Change the flow pattern above the wafer.
6. Give up full consumption of TMGa.

I would like to see how to predict the sign before calculating, and whether the growth rate moves too.

## Answer

With full consumption, the solid contains the two metals in the ratio in which transport delivers them. A change that multiplies both fluxes by the same factor therefore moves the growth rate and leaves $x$ alone. A change that favours one flux enriches the solid in that metal. I first derive the flux ratio and then apply it to your six cases.

### Premises and the distribution law

- The gas is ideal, in steady flow, and at uniform temperature $T$ and pressure $P$.
- The precursors are dilute, do not react in the gas, and diffuse independently by Fick's law with diffusivities $D_i$, where $i$ is In or Ga.
- Each precursor molecule carries one metal atom. The incoming gas has partial pressures $p_i$ and number densities $c_i=p_i/k_BT$.
- Full consumption means that the local density $C_i$ of each precursor vanishes at the surface. Arsenic is in excess, and every metal atom that arrives stays in the layer.

Let $J_i$ be the flux toward the surface, and measure the growth rate by $J=J_\mathrm{In}+J_\mathrm{Ga}$. Counting atoms gives

$$\frac{x}{1-x}=\frac{J_\mathrm{In}}{J_\mathrm{Ga}}.$$

**Stagnant film.** Let $y$ be the height above the surface, and let the gas be at rest below $y=\delta$ and have the incoming composition there. The steady profile is linear, $C_i=c_i\,y/\delta$, so

$$J_i=\frac{D_i c_i}{\delta}.$$

If $\delta$ is common to both species, it cancels from the flux ratio.

**Laminar boundary layer.** Let the gas flow along $z$ and meet the absorbing surface at $z=0$. Take the velocity to be $u=sy$ throughout the depleted layer, with a constant shear rate $s$, and take transport along $z$ to be by convection alone. Then

$$sy\,\frac{\partial C_i}{\partial z}=D_i\,\frac{\partial^2C_i}{\partial y^2}.$$

Substituting $C_i=c_i f(\eta)$ with $\eta=y\,(s/9D_iz)^{1/3}$ gives $f''+3\eta^2f'=0$. The solution with $f(0)=0$ and $f(\infty)=1$ is

$$f(\eta)=\frac{1}{\Gamma(4/3)}\int_0^\eta e^{-t^3}\,dt .$$

The flux $D_i\,\partial C_i/\partial y$ at the surface is

$$J_i=\frac{D_ic_i}{\delta_i},\qquad \delta_i=\Gamma(4/3)\left(\frac{9D_iz}{s}\right)^{1/3}. \tag{1}$$

Each species now has its own layer thickness. The faster one depletes a thicker layer, which takes back part of its advantage, so that $J_i\propto c_iD_i^{2/3}$.

Both cases have the form

$$\boxed{\frac{x}{1-x}=\frac{p_\mathrm{In}}{p_\mathrm{Ga}}\,\rho^{\,n},\qquad \rho=\frac{D_\mathrm{In}}{D_\mathrm{Ga}}} \tag{2}$$

with $n=1$ for the film of common thickness and $n=2/3$ for the boundary layer with a linear velocity profile. The distance $z$ has cancelled: in the boundary layer the growth rate falls downstream as $z^{-1/3}$ while the composition stays constant.

### One response formula for all the changes

Suppose a change multiplies $x/(1-x)$ by a factor $g$. The new fraction is $gx_0/(1-x_0+gx_0)$, so the shift is

$$\Delta x=\frac{x_0(1-x_0)(g-1)}{1+x_0(g-1)}. \tag{3}$$

The denominator is positive, so $\Delta x$ has the sign of $g-1$. To first order in $\ln g$,

$$\Delta x\approx x_0(1-x_0)\ln g, \tag{4}$$

and your starting point has $x_0(1-x_0)$ = 0.249. Each question thus reduces to finding $g$.

### A model for the diffusivities

I treat the molecules as hard spheres and use the first Chapman–Enskog approximation,

$$D_i=\frac{3k_BT}{8P\sigma_i^2}\sqrt{\frac{k_BT}{2\pi\mu_i}},\qquad \sigma_i=\frac{d_i+d_c}{2},\qquad \mu_i=\frac{m_im_c}{m_i+m_c}. \tag{5}$$

Here $d$ is a molecular diameter, $m$ is a molecular mass, and the index $c$ marks the carrier. The ratio splits into a mass factor $M$ and a size factor $S$:

$$\rho=MS,\qquad M=\sqrt{\frac{1+m_c/m_\mathrm{In}}{1+m_c/m_\mathrm{Ga}}},\qquad S=\left(\frac{d_\mathrm{Ga}+d_c}{d_\mathrm{In}+d_c}\right)^2. \tag{6}$$

The diameters below are assumed parameters, so the numbers that depend on them belong to this model.

| Molecule | Mass (amu) | Assumed diameter (nm) |
|---|---|---|
| TMIn | 159.92 | 0.60 |
| TMGa | 114.83 | 0.55 |
| H₂ | 2.016 | 0.30 |
| N₂ | 28.01 | 0.40 |

In H₂ at your conditions, $D_\mathrm{In}$ = 17.8 cm²/s and $D_\mathrm{Ga}$ = 20.0 cm²/s, so $\rho$ = 0.890.

My reference state is the boundary layer, $n=2/3$. Equation (2) then requires $p_\mathrm{In}/p_\mathrm{Ga}$ = 1.22. Indium makes up a fraction 0.549 of the metal in the gas, more than in the solid, because TMIn is the slower species. With an assumed shear rate of 500 s⁻¹ and an assumed distance $z$ = 2 cm, equation (1) gives $\delta_\mathrm{In}$ = 7.70 mm, $\delta_\mathrm{Ga}$ = 8.00 mm and $J$ = 4.28 × 10¹⁹ atoms per square metre per second.

### 1. More of one precursor

**Reasoning.** Each flux is proportional to its own partial pressure and independent of the other. More TMIn raises $x$, more TMGa lowers it, and either raises the growth rate. The relative rise of $x$ is smaller than that of the TMIn flow, because the added indium also increases the total.

**Calculation.** Let $\varepsilon$ be the fractional increase. For TMIn, $g=1+\varepsilon$, and (3) gives $\Delta x$ = +0.0237. The growth rate is multiplied by $1+x_0\varepsilon$ = 1.053.

For TMGa, $g=1/(1+\varepsilon)$ and $\Delta x$ = -0.0238. The growth rate is multiplied by $1+(1-x_0)\varepsilon$ = 1.047.

Neither shift contains $\rho$ or $n$, so neither depends on the assumed diameters. Raising both flows together gives $g=1$.

### 2. A warmer TMIn source

**Reasoning.** Take the delivered TMIn flow to be proportional to the vapour pressure of the source. A positive enthalpy of evaporation makes that pressure rise with temperature, so this is case 1 again and $x$ rises.

**Calculation.** For an ideal vapour over a condensed phase whose volume is set to zero, the Clausius–Clapeyron relation is $d\ln p_v/dT_s=\Delta H/k_BT_s^2$, where $T_s$ is the source temperature. With a constant $\Delta H$ it integrates to

$$\ln g=\frac{\Delta H}{k_B}\left(\frac1{T_s}-\frac1{T_s+\Delta T_s}\right).$$

An assumed $\Delta H$ of 0.6 eV per molecule gives $g$ = 1.086 and $\Delta x$ = +0.0205. The growth rate is multiplied by $1+x_0(g-1)$ = 1.046.

### 3. Carrier flow, pressure and growth temperature

**Reasoning.** Hold the molar precursor flows $Q_i$ fixed and call the molar carrier flow $Q$. In a dilute mixture $p_i=PQ_i/Q$, so $p_\mathrm{In}/p_\mathrm{Ga}$ contains neither $P$ nor $Q$. By (6), $\rho$ contains neither $T$ nor $P$. The shear rate has cancelled from (2). All three changes therefore give $g=1$ and $\Delta x=0$, as long as both species remain fully consumed.

**Calculation.** The growth rate can still respond. Take the shear rate to be proportional to the volume flow, $s\propto QT/P$, with a factor fixed by the reactor geometry. Inserting $c_i\propto PQ_i/QT$ and $D_i\propto T^{3/2}/P$ into (1) gives

$$J_i\propto\frac{PQ_i}{QT}\left(\frac{T^{3/2}}{P}\right)^{2/3}\left(\frac{QT}{P}\right)^{1/3}=Q_i\,Q^{-2/3}\,T^{1/3}.$$

Doubling the carrier flow multiplies $J$ by $2^{-2/3}$ = 0.630, because the dilution outweighs the thinning of the layer. Halving the pressure leaves $J$ unchanged, because faster diffusion and faster flow together offset the lower density. Raising the temperature by 50 K multiplies $J$ by 1.018.

### 4. Nitrogen in place of hydrogen

**Reasoning.** The heavier and larger carrier lowers both diffusivities, so at the same molar flows the growth rate falls. The composition responds to the ratio $\rho$, in which two effects compete.

A light carrier makes both reduced masses close to $m_c$, which hides the mass difference between the precursors. A heavier carrier exposes it, lowers $M$, and works against the heavier TMIn. A larger carrier, however, makes the two collision diameters more alike, raises $S$ toward 1, and works in favour of TMIn. The sign depends on which effect is larger.

**Calculation.** The mass factor falls from 0.9976 to 0.9720, and the size factor rises from 0.8920 to 0.9025. The mass effect wins in this model, and $\rho$ falls from 0.8898 to 0.8772. Therefore

$$g=\left(\frac{\rho_{\mathrm N_2}}{\rho_{\mathrm H_2}}\right)^{2/3}$$

equals 0.9905, and $\Delta x$ = -0.0024. The shear rate is unchanged, so each flux scales as $D_i^{2/3}$, and the growth rate drops to 0.382 of its former value.

The sign of this shift rests on the assumed diameters. The gain in $S$ increases with $d_\mathrm{In}$, and solving $\rho_{\mathrm N_2}=\rho_{\mathrm H_2}$ with the other diameters fixed gives $d_\mathrm{In}$ = 0.669 nm. For a TMIn diameter above that value, the same change of carrier raises $x$.

### 5. A different flow pattern

**Reasoning.** The exponent $n$ measures how strongly a difference in diffusivity reaches the solid. Since $\rho<1$ in the model, a larger exponent penalises indium more and lowers $x$. A smaller exponent brings $x$ closer to the gas composition.

**Calculation.** At fixed partial pressures, changing the exponent from $2/3$ to $n$ gives $g=\rho^{\,n-2/3}$. For a stagnant film, $g=\rho^{1/3}$ = 0.9618 and $\Delta x$ = -0.0097.

For a change in the opposite direction, replace the velocity $sy$ by a uniform velocity $U$ (plug flow). The transport equation becomes $U\,\partial_zC_i=D_i\,\partial_y^2C_i$, with

$$C_i=c_i\,\mathrm{erf}\!\left(y\sqrt{\frac{U}{4D_iz}}\right),\qquad J_i=c_i\sqrt{\frac{D_iU}{\pi z}}.$$

This is (2) with $n=1/2$, so the value $2/3$ depends on the premise of a linear velocity profile. Here $g=\rho^{-1/6}$ = 1.0196 and $\Delta x$ = +0.0048.

### 6. Incomplete consumption of TMGa

**Reasoning.** If TMGa reacts at a finite rate, some of it accumulates above the surface. That flattens its gradient and lowers its flux. The indium flux is unaffected, so $x$ rises and the growth rate falls.

**Calculation.** For this case, start from a stagnant film with the flows set to give $x_0$ at full consumption. Let TMGa react at the rate $kC_s$, where $C_s$ is its density at the surface. Equating supply and reaction, $D_\mathrm{Ga}(c_\mathrm{Ga}-C_s)/\delta=kC_s$, gives

$$J_\mathrm{Ga}=\frac{D_\mathrm{Ga}c_\mathrm{Ga}}{\delta}\,\frac{\mathrm{Da}}{1+\mathrm{Da}},\qquad \mathrm{Da}=\frac{k\delta}{D_\mathrm{Ga}}.$$

Hence $g=1+1/\mathrm{Da}$, and (2) is recovered as the Damköhler number $\mathrm{Da}$ tends to infinity. An assumed $\mathrm{Da}$ = 5 gives $\Delta x$ = +0.0450, and the growth rate is multiplied by $x_0+(1-x_0)/g$ = 0.922.

The film thickness no longer cancels. Halving $\delta$ halves $\mathrm{Da}$ and increases the shift from $x_0$ to +0.0822. Within the film model, a composition that responds to the common thickness at fixed partial pressures shows that at least one precursor is not fully consumed.

### The changes side by side

| Change | $g$ | Estimate (4) | $\Delta x$ from (3) | Growth rate factor |
|---|---|---|---|---|
| TMIn flow up 10 % | 1.1000 | +0.0237 | +0.0237 | 1.053 |
| TMGa flow up 10 % | 0.9091 | -0.0237 | -0.0238 | 1.047 |
| TMIn source up 1 K | 1.0860 | +0.0206 | +0.0205 | 1.046 |
| Carrier flow doubled | 1 | 0 | 0 | 0.630 |
| Pressure halved | 1 | 0 | 0 | 1 |
| Growth temperature up 50 K | 1 | 0 | 0 | 1.018 |
| N₂ as carrier | 0.9905 | -0.0024 | -0.0024 | 0.382 |
| Stagnant film | 0.9618 | -0.0097 | -0.0097 | depends on $\delta$ |
| Plug flow | 1.0196 | +0.0048 | +0.0048 | depends on $U$ |
| Film with $\mathrm{Da}$ = 5 for TMGa | 1.2000 | +0.0454 | +0.0450 | 0.922 |

The estimate (4) reproduces every nonzero shift in the table to within 2 %. In this model, warming the TMIn source by 1 K moves the composition further than the change of carrier or either change of flow pattern, although the change of carrier cuts the growth rate by more than half.